# When Hydrogen Slows Solid-Phase Epitaxy of Silicon, and Why: verification in Python

```python
"""Hydrogen-retarded solid-phase epitaxy of an amorphous silicon layer.

Result under test: if hydrogen-captured interface defects are not replaced,
the front speed is v = v0 / (1 + Ci/Ch); with diffusion in the shrinking layer
the delay is (hydrogen left in crystal per area) / (k v0 Ch).
If defects are renewed and capture is only reversible, the steady free-defect
density does not depend on hydrogen at all.

Symbols: s remaining amorphous thickness (nm), v front speed (nm/s),
D hydrogen diffusivity (nm2/s), C concentration (1e20 cm^-3), Ci its value at
the front, Cs at the surface, Ch value that halves the speed,
k = (concentration taken into crystal) / Ci.
One nm times 1e20 cm^-3 is 1e13 cm^-2.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as k_boltzmann, e as charge
from scipy.integrate import solve_ivp, trapezoid
from scipy.special import erfc

# Rough typical or chosen parameters
temperature = 873.0          # K
v0 = 1.0                     # nm/s
D = 500.0                    # nm2/s
Cs, Ch = 0.5, 1.5            # 1e20 cm^-3
k = 0.1
s_start, s_end = 1500.0, 10.0
t_start = 10.0               # s, diffusion profile is still a plain erfc


# ---------- interface defects: time integration of the rate equations -------
release = 0.05               # 1/s, hydrogen leaves a captured defect
capture = release * Cs / Ch  # 1/s, at the surface concentration
lifetime = 60.0              # s, free-defect lifetime when defects are renewed


def defect_history(renewal, order, removal):
    """Free and captured defects; free density is 1 before hydrogen arrives."""
    def rates(t, state):
        free, held = state
        net_capture = capture * free - release * held
        return [renewal * (1 - free**order) - net_capture,
                net_capture - removal * held]
    times = np.linspace(0, 4000, 4001)
    sol = solve_ivp(rates, (0, 4000), [1.0, 0.0], method="LSODA",
                    t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y


removal = 0.05               # 1/s, captured defects lost for good
pool = defect_history(0.0, 1, 0.0)
renewed = defect_history(1 / lifetime, 1, 0.0)
renewed_pairs = defect_history(1 / lifetime, 2, 0.0)
removed = defect_history(1 / lifetime, 1, removal)
pool_formula = 1 / (1 + Cs / Ch)
removed_formula = 1 / (1 + lifetime * capture * removal / (release + removal))
assert abs(pool[0, -1] - pool_formula) < 1e-6
assert abs(renewed[0, -1] - 1) < 1e-6
assert abs(renewed_pairs[0, -1] - 1) < 1e-6
assert renewed[0].min() < 0.95 and renewed_pairs[0].min() < 0.95
assert abs(removed[0, -1] - removed_formula) < 1e-6


# ---------- diffusion in the shrinking layer --------------------------------
def saturating(c):
    return v0 / (1 + c / Ch)


def unaffected(c):
    return v0


def linear(c):
    """Linear law with the same speed as the saturating law at C = Cs."""
    return v0 * (1 - (1 - saturating(Cs) / v0) * c / Cs)


def regrow(speed, thickness, regrown, profile, surface, diff, part,
           time0=0.0, inflow0=0.0, cells=240):
    """March in regrown thickness on the scaled coordinate y = x/s.
    Returns concentrations (rows: nodes), times, surface inflow."""
    y = np.linspace(0, 1, cells + 1)
    h = y[1]

    def rates(p, state):
        s = thickness - p
        u = np.concatenate(([surface], state[:-2]))
        v = speed(u[-1])
        ghost = u[-2] + 2 * h * s * (1 - part) * v * u[-1] / diff
        right = np.append(u[2:], ghost)
        left = u[:-1]
        change = (diff * (right - 2 * u[1:] + left) / (h * s)**2
                  - y[1:] * v / s * (right - left) / (2 * h))
        inflow = -diff * (-3 * u[0] + 4 * u[1] - u[2]) / (2 * h * s)
        return np.concatenate((change, [1.0, inflow])) / v

    x_first = y[1:] * (thickness - regrown[0])
    first = np.concatenate((profile(x_first), [time0, inflow0]))
    sol = solve_ivp(rates, (regrown[0], regrown[-1]), first, method="BDF",
                    t_eval=regrown, rtol=1e-7, atol=1e-9)
    assert sol.success
    conc = np.vstack((np.full(len(regrown), surface), sol.y[:-2]))
    return conc, sol.y[-2], sol.y[-1]


path = np.linspace(v0 * t_start, s_start - s_end, 149)   # every 10 nm


def anneal(speed=saturating, diff=D, part=k, cells=240):
    """Layer free of hydrogen at time zero, surface held at Cs."""
    width = np.sqrt(4 * diff * t_start)
    return regrow(speed, s_start, path, lambda x: Cs * erfc(x / width), Cs,
                  diff, part, t_start, 2 * Cs * np.sqrt(diff * t_start / np.pi),
                  cells)


# Constant speed, uniform hydrogen: solver against Laplace inversion
marks = np.array([0.0, 300.0, 1000.0])
conc_test, _, _ = regrow(unaffected, 4000.0, marks, np.ones_like, 1.0, D, k)


def pileup_transform(p):
    q = (v0 + mp.sqrt(v0**2 + 4 * D * p)) / (2 * D)
    return (1 - k) * v0 / (p * (D * q - (1 - k) * v0))


pileup_exact = [1 + float(mp.invertlaplace(pileup_transform, m / v0,
                                           method="talbot"))
                for m in marks[1:]]
pileup_solver = conc_test[-1, 1:]
assert np.allclose(pileup_solver, pileup_exact, rtol=5e-3)

# Thin-layer formula; its own error is of relative order v s / D
fast_D = 25000.0
conc_fast, _, _ = regrow(saturating, s_start, np.array([0.0, 1000.0]),
                         lambda x: Cs * np.ones_like(x), Cs, fast_D, k)
excess_solver = conc_fast[-1, -1] / Cs - 1
excess_formula = (1 - k) * saturating(Cs) * 500.0 / fast_D
assert abs(excess_solver / excess_formula - 1) < 0.05

# Worked example
conc, times, inflow = anneal()
front = conc[-1]
speeds = saturating(front)
total_time = times[-1]
clean_time = (s_start - s_end) / v0
delay = total_time - clean_time
still_in_layer = trapezoid(conc[:, -1], dx=s_end / (len(conc) - 1))
buried = inflow[-1] - still_in_layer          # nm * 1e20 cm^-3
delay_from_buried = buried / (k * v0 * Ch)
assert abs(delay_from_buried / delay - 1) < 0.01
coarse_time = anneal(cells=120)[1][-1]
assert abs(coarse_time / total_time - 1) < 1e-3

# One-way estimate: diffusion sees a front that always moves at v0
front_oneway = anneal(speed=unaffected)[0][-1]
delay_oneway = trapezoid(front_oneway, path) / (v0 * Ch)
time_linear = anneal(speed=linear)[1][-1]
loaded_time = clean_time * (1 + Cs / Ch)

# Neglected or uncertain effects
time_slow_D = anneal(diff=D / 2)[1][-1]
time_fast_D = anneal(diff=2 * D)[1][-1]
time_k0 = anneal(part=0.0)[1][-1]
time_k05 = anneal(part=0.5)[1][-1]
activation = 2.7                              # eV, rough
kT = k_boltzmann * temperature / charge       # eV
shift_3K = np.exp(activation / kT * (1 - temperature / (temperature + 3))) - 1
defect_pool = 1e13                            # cm^-2, rough upper value
held_at_front = defect_pool * Cs / (Cs + Ch)
ahead_of_front = Cs * D / v0 * 1e13           # cm^-2
lag_time = 1 / (capture + release)
nucleation_time = 36000.0                     # s, rough
nucleated = 1 - np.exp(-(total_time / nucleation_time)**3)

print("INTERFACE DEFECTS (free density, 1 = no hydrogen)")
print(f"capture, release, removal rates: {capture:.4f}, {release:.3f}, "
      f"{removal:.3f} 1/s")
print(f"free-defect lifetime: {lifetime:.0f} s")
print(f"conserved pool: {pool[0, -1]:.4f}, formula {pool_formula:.4f}")
print(f"renewed, reversible: lowest {renewed[0].min():.4f} at "
      f"{renewed[0].argmin()} s, final {renewed[0, -1]:.4f}")
print(f"  captured defects at the end: {renewed[1, -1]:.4f}")
print(f"renewed, pair loss: lowest {renewed_pairs[0].min():.4f}, "
      f"final {renewed_pairs[0, -1]:.4f}")
print(f"renewed, with removal: {removed[0, -1]:.4f}, "
      f"formula {removed_formula:.4f}")
print("SOLVER CHECKS")
for m, a, b in zip(marks[1:], pileup_solver, pileup_exact):
    print(f"pile-up Ci/C0 after {m:.0f} nm: solver {a:.4f}, Laplace {b:.4f}")
print(f"thin-layer excess Ci/Cs-1: solver {excess_solver:.5f}, "
      f"formula {excess_formula:.5f}")
print(f"regrowth time, 120 / 240 cells: {coarse_time:.2f} / "
      f"{total_time:.2f} s")
print("EXAMPLE INPUTS")
print(f"T = {temperature:.0f} K, v0 = {v0:.1f} nm/s, "
      f"D = {D * 1e-14:.1e} cm2/s, k = {k:.1f}")
print(f"Cs = {Cs * 1e20:.1e} cm^-3, Ch = {Ch * 1e20:.1e} cm^-3")
print(f"layer {s_start:.0f} nm, followed to {s_end:.0f} nm; "
      f"D/v0 = {D / v0:.0f} nm")
print("EXAMPLE: s (nm), t (s), Ci, one-way Ci (1e20 cm^-3), v (nm/s)")
for s in (1200, 900, 600, 300, 100, 10):
    i = int(np.argmin(abs(s_start - path - s)))
    print(f"{s:5d} {times[i]:8.1f} {front[i]:7.4f} {front_oneway[i]:7.4f} "
          f"{speeds[i]:7.4f}")
i_slow = int(np.argmax(speeds < 0.95 * v0))
print(f"speed first below 0.95 v0 at s = {s_start - path[i_slow]:.0f} nm")
i_top = int(np.argmax(front))
print(f"largest Ci: {front[i_top]:.4f}e20 cm^-3 at "
      f"s = {s_start - path[i_top]:.0f} nm")
print(f"time without hydrogen: {clean_time:.1f} s")
print(f"time with hydrogen: {total_time:.1f} s = {total_time / 60:.2f} min")
print(f"delay: {delay:.1f} s ({100 * delay / clean_time:.1f} %)")
print(f"hydrogen left in crystal: {buried * 1e13:.3e} cm^-2")
print(f"delay from that hydrogen: {delay_from_buried:.1f} s")
print(f"delay, one-way estimate: {delay_oneway:.1f} s")
print(f"time if layer held Cs throughout: {loaded_time:.1f} s")
print(f"time with matched linear law: {time_linear:.1f} s")
print("NEGLECTED OR UNCERTAIN EFFECTS")
print(f"time for D/2, 2D: {time_slow_D:.1f}, {time_fast_D:.1f} s")
print(f"time for k = 0, 0.5: {time_k0:.1f}, {time_k05:.1f} s")
print(f"speed change for +3 K at {activation} eV: {100 * shift_3K:.1f} %")
print(f"hydrogen held by defects (pool {defect_pool:.0e} cm^-2): "
      f"{held_at_front:.1e} cm^-2")
print(f"hydrogen within D/v0 of front: {ahead_of_front:.1e} cm^-2")
print(f"defect lag at Cs: {lag_time:.1f} s, front path {lag_time * v0:.1f} nm")
print(f"random nucleation (cubic law, {nucleation_time:.0f} s): "
      f"fraction {nucleated:.1e}")
print("all good")
```

Output:

```
INTERFACE DEFECTS (free density, 1 = no hydrogen)
capture, release, removal rates: 0.0167, 0.050, 0.050 1/s
free-defect lifetime: 60 s
conserved pool: 0.7500, formula 0.7500
renewed, reversible: lowest 0.8365 at 30 s, final 1.0000
  captured defects at the end: 0.3333
renewed, pair loss: lowest 0.8665, final 1.0000
renewed, with removal: 0.6667, formula 0.6667
SOLVER CHECKS
pile-up Ci/C0 after 300 nm: solver 2.0061, Laplace 2.0071
pile-up Ci/C0 after 1000 nm: solver 3.1453, Laplace 3.1469
thin-layer excess Ci/Cs-1: solver 0.01364, formula 0.01350
regrowth time, 120 / 240 cells: 1907.35 / 1907.37 s
EXAMPLE INPUTS
T = 873 K, v0 = 1.0 nm/s, D = 5.0e-12 cm2/s, k = 0.1
Cs = 5.0e+19 cm^-3, Ch = 1.5e+20 cm^-3
layer 1500 nm, followed to 10 nm; D/v0 = 500 nm
EXAMPLE: s (nm), t (s), Ci, one-way Ci (1e20 cm^-3), v (nm/s)
 1200    301.1  0.0330  0.0327  0.9785
  900    632.4  0.3223  0.3157  0.8231
  600   1037.0  0.7133  0.7389  0.6777
  300   1495.4  0.7694  0.9433  0.6610
  100   1785.0  0.5753  0.6128  0.7228
   10   1907.4  0.5068  0.5092  0.7475
speed first below 0.95 v0 at s = 1120 nm
largest Ci: 0.8225e20 cm^-3 at s = 420 nm
time without hydrogen: 1490.0 s
time with hydrogen: 1907.4 s = 31.79 min
delay: 417.4 s (28.0 %)
hydrogen left in crystal: 6.266e+14 cm^-2
delay from that hydrogen: 417.8 s
delay, one-way estimate: 454.3 s
time if layer held Cs throughout: 1986.7 s
time with matched linear law: 1947.0 s
NEGLECTED OR UNCERTAIN EFFECTS
time for D/2, 2D: 1871.9, 1935.8 s
time for k = 0, 0.5: 1932.8, 1826.7 s
speed change for +3 K at 2.7 eV: 13.1 %
hydrogen held by defects (pool 1e+13 cm^-2): 2.5e+12 cm^-2
hydrogen within D/v0 of front: 2.5e+15 cm^-2
defect lag at Cs: 15.0 s, front path 15.0 nm
random nucleation (cubic law, 36000 s): fraction 1.5e-04
all good
```
